Small-Angle Yukawa Scattering in the Momentum Approximation

**1. The physical situation**

When manganese is implanted into gallium nitride, each fast Mn ion passes many atoms before it comes to rest. Most of these passages are distant and turn the ion only slightly. At short range the two nuclei repel each other by the Coulomb force; farther out, their electrons screen the repulsion. How much does one such passage turn the ion, and how does the answer depend on the distance at which it passes?

For a weak deflection the orbit need not be solved. The ion is nearly on a straight line while the force acts, so the sideways momentum can be found by adding up the force along that line. This is the momentum approximation. For an exponentially screened repulsion it gives a Bessel function, and the exact orbit then shows how large the error is.

**2. Model and conventions**

An ion of mass M₁ and laboratory energy E₀ = M₁v²/2 approaches an atom of mass M₂ at rest. The pair is isolated, the motion is classical and nonrelativistic, and the collision is elastic. The interaction is the Yukawa potential

V(r) = (C/r) exp(−r/a),  C = Z₁Z₂e²/(4πε₀) > 0.

Here r is the separation, a the screening length, and Z₁, Z₂ the atomic numbers. The relative motion is that of one particle with the reduced mass

μ = M₁M₂/(M₁ + M₂).

Since the target is initially at rest, the initial relative speed is v. The centre-of-mass energy is therefore

E = μv²/2 = E₀ μ/M₁ = E₀ M₂/(M₁ + M₂).

The impact parameter b is the distance at which the undeflected path would pass the force centre. The centre-of-mass deflection θ is counted positive away from that centre. Two dimensionless numbers describe the collision:

β = b/a,  ε = Ea/C.

The first measures how far out the ion passes in units of the screening length. The second compares the energy E with the Coulomb energy C/a.

**3. The sideways impulse**

Place the undeflected path at transverse distance b and let z = vt run along it, so that r² = b² + z². The radial force is −dV/dr, and its transverse component is

F_b = −(dV/dr)(b/r).

Differentiating r² = b² + z² at fixed z gives ∂r/∂b = b/r. Hence F_b = −∂V/∂b. With dt = dz/v, the transverse momentum acquired is

Δp = ∫ F_b dt = −(1/v) d/db ∫ V dz,

where z runs from −∞ to ∞. The longitudinal force −(dV/dr)(z/r) is odd in z, so its impulse along the straight path is zero: the ion is slowed on the way in and speeded up equally on the way out.

To evaluate the integral, put z = b sinh t, where t is from here on a dimensionless variable and not the time. Then r = b cosh t and dz = b cosh t dt = r dt. The factor r cancels the 1/r in the potential:

∫ V dz = C ∫ exp(−β cosh t) dt, with t from −∞ to ∞.

The integrand is even in t. The modified Bessel functions have the representations

K₀(β) = ∫₀^∞ exp(−β cosh t) dt,
K₁(β) = ∫₀^∞ cosh t exp(−β cosh t) dt.

Therefore

∫ V dz = 2C K₀(β).

For β > 0 the integrand falls off fast enough to permit differentiation under the integral sign. This brings down a factor −cosh t, so K₀′(β) = −K₁(β). Since dβ/db = 1/a,

Δp = −(2C/v)(1/a)K₀′(β) = (2C/(av)) K₁(β).

The sign is positive, as it must be for repulsion.

**4. The deflection**

The initial relative momentum is μv. For a small angle, θ ≈ Δp/(μv), and thus

θ₁ = 2C K₁(β)/(aμv²).

Using μv² = 2E,

θ₁ = (C/(Ea)) K₁(b/a) = K₁(β)/ε.

The subscript marks the leading order in V/E. At fixed b and a, doubling the energy halves this angle. Faster particles have more momentum to turn and also spend less time in the force; the two factors of v together make up the energy.

**5. Close and distant passages**

For the limit b ≪ a, put w = β sinh t in the integral for K₁. Then dw = β cosh t dt and β cosh t = √(w² + β²), so that

βK₁(β) = ∫₀^∞ exp[−√(w² + β²)] dw.

As β → 0 the right side tends to ∫₀^∞ exp(−w) dw = 1. Hence K₁(β) → 1/β and

θ₁ → 1/(εβ) = C/(Eb).

The screening length has dropped out. This is the small-angle limit of the Rutherford relation tan(θ/2) = C/(2Eb). It requires b to be small compared with a but still large compared with C/E. Both can hold together only if ε = Ea/C is large.

For b ≫ a, the integral for K₁ comes mainly from small t. There cosh t ≈ 1 + t²/2 in the exponent, and the prefactor is nearly one:

K₁(β) ≈ exp(−β) ∫₀^∞ exp(−βt²/2) dt = √(π/(2β)) exp(−β).

The deflection then falls almost exponentially with distance, because the electrons hide the nuclear charge. A pure Coulomb estimate would be far too large in this region.

**6. The exact orbit in a useful form**

To find the error, start from the conservation laws. Let φ be the polar angle of the relative coordinate. Angular momentum and energy give

r² dφ/dt = bv,
(dr/dt)² = v²(1 − V/E − b²/r²).

Dividing the first by the square root of the second gives dφ/dr. The incoming and outgoing halves of the orbit are equal, and a straight line sweeps out the angle π. Therefore

θ = π − 2b ∫ dr / [r² √(1 − V/E − b²/r²)],

with r running from the turning point to infinity. A direct expansion in V is awkward because the turning point also depends on V. Define instead

n = √(1 − V/E),  s = rn.

Then √(n² − b²/r²) = √(s² − b²)/r, and the turning point is at s = b, whatever the potential.

The change of variable needs s to increase with r. Here s² = r² − (C/E) r exp(−r/a), so

d(s²)/dr = 2r − (C/E) exp(−r/a)(1 − r/a).

Where n² > 0, we have (C/E) exp(−r/a) < r. The derivative is then greater than r, and s does increase with r.

From r = s/n follows dr/r = ds/s − d(ln n). The orbit integral becomes

θ = π − 2b ∫_b^∞ ds/[s√(s² − b²)] + 2b ∫_b^∞ (d ln n/ds) ds/√(s² − b²).

In the first integral put s = b/cos q. Then ds/[s√(s² − b²)] = dq/b, with q from 0 to π/2, and the first two terms cancel. What remains is

θ = 2b ∫_b^∞ (d ln n/ds) ds/√(s² − b²).

No approximation has been made in this result for the model potential.

**7. Recovering the first term and finding the next**

Now expand ln n at fixed s, through second order in V/E. Since r = s/n,

r = s[1 + V(s)/(2E) + …],
V(r) = V(s) + sV(s)V′(s)/(2E) + … .

Inserting this in ln n = ½ ln(1 − V(r)/E) gives

ln n = −V/(2E) − (V² + sVV′)/(4E²) + …,

where V and V′ are now evaluated at s. The product rule gives d(s²V²)/ds = 2s(V² + sVV′), so the same expansion reads

ln n = −V/(2E) − [1/(8E²s)] d(s²V²)/ds + … .

The first term contributes

−(b/E) ∫_b^∞ V′(s) ds/√(s² − b²).

With s² = b² + z² and z > 0, we have √(s² − b²) = z and ds = z dz/s. The contribution is −(b/E)∫₀^∞ (V′/s) dz. Extending the range to both signs of z and dividing by two gives Δp v/(2E) = Δp/(μv). This is the momentum approximation of Section 4.

For the second term, the Yukawa form gives s²V² = C² exp(−2s/a). Its derivative is −(2C²/a) exp(−2s/a), and the second-order part of ln n is

+[C²/(4E²as)] exp(−2s/a).

Write this as −V₂(s)/(2E). Then

V₂(s) = −[C²/(2Ea)] exp(−2s/a)/s.

This is again a Yukawa potential, with strength −C²/(2Ea) and screening length a/2. The first-order formula can be reused with these values:

θ₂ = −[C²/(2Ea)] K₁(2b/a)/(Ea/2) = −K₁(2β)/ε².

Through second order,

θ ≈ K₁(β)/ε − K₁(2β)/ε².

The minus sign can be traced. In V² + sVV′, the first part by itself would increase the deflection and the second would reduce it. For a Coulomb potential sV′ = −V, and the two cancel. Screening makes the potential steeper, with sV′ = −V(1 + s/a). The sum is then −V²s/a, and a net reduction survives.

**8. When the leading term can be trusted**

The ratio of the two terms is

|θ₂|/θ₁ = K₁(2β)/[εK₁(β)].

The integral for βK₁(β) in Section 5 decreases as β increases. Therefore 2βK₁(2β) < βK₁(β), and

|θ₂|/θ₁ < 1/(2ε).

The ratio approaches this bound as β → 0. For large β it behaves as exp(−β)/(√2 ε), so within this model a distant passage can be treated well even when ε is near one.

This bounds the ratio of two terms, not the whole error. In the Coulomb region the second-order term is small when ε is large, but the third-order term remains. The Rutherford relation gives

θ = 2 arctan(x/2) = x − x³/12 + …,  x = C/(Eb).

So the angle itself must also be small. The expansion further requires V(b) ≪ E, since V(b) is the largest value of V(s) in the integral. In a head-on collision the true deflection is π, whereas θ₁ grows without limit as b → 0. There the straight path has lost its meaning.

**9. Laboratory angle and recoil energy**

The ion receives the transverse momentum Δp and had initial momentum M₁v. Its small laboratory deflection is

ψ₁ = Δp/(M₁v) = 2C K₁(β)/(aM₁v²) = C K₁(β)/(aE₀).

At fixed E₀, a, b and C this contains neither mass. The target receives an equal and opposite momentum, so its recoil energy to leading order is

T₁ = (Δp)²/(2M₂) = 2C² K₁²(β)/(a²v²M₂).

With v² = 2E₀/M₁,

T₁ = (M₁/M₂) C² K₁²(β)/(a²E₀).

This energy is lost by the ion even though the longitudinal impulse vanished in first order. The loss is quadratic in the force, and a first-order calculation of the longitudinal momentum does not contain it.

**10. More than one exponential**

A screening function is often written as a sum, V(r) = (C/r) Σ cᵢ exp(−dᵢr/a). The impulse is linear in V. Each term is a Yukawa potential of strength cᵢC and length a/dᵢ, so

θ₁ = (1/ε) Σ cᵢdᵢK₁(dᵢβ).

The terms with small dᵢ reach farthest and determine the deflection at large distance. The second-order result does not add in this way, since V² contains products of different exponentials.

**11. Worked example: manganese passing gallium**

Take a 200 keV Mn ion and a Ga atom with b = 0.020 nm. The atomic numbers are 25 and 31, and the masses are 54.938 u and 69.723 u. For the screening length use the Bohr form, with a₀ the Bohr radius:

a = a₀/√(Z₁^(2/3) + Z₂^(2/3)) = 0.01233 nm.

The strength and the centre-of-mass energy are

C = 25 × 31 × 1.43996 eV nm = 1116.0 eV nm,
E = 200 keV × 69.723/(54.938 + 69.723) = 111.86 keV.

The two dimensionless numbers follow:

ε = 111860 × 0.01233/1116.0 = 1.236,
β = 0.020/0.01233 = 1.622.

With K₁(1.622) = 0.2333, the momentum approximation gives

θ₁ = 0.2333/1.236 = 0.189 rad = 10.8°.

With K₁(3.244) = 0.03004, the next term is

θ₂ = −0.03004/1.236² = −0.0197 rad = −1.13°.

The two terms together give 9.69°. The exact orbit in the same Yukawa potential gives 9.80°. The leading term is thus 10% too large, relative to the exact orbit, and the two-term result about 1% too small. The bound 1/(2ε) is 0.40, while the actual ratio of the terms is 0.10; the difference comes from screening at β = 1.6. The expansion parameter V(b)/E is 0.099.

In the laboratory,

ψ₁ = 1116.0 × 0.2333/(0.01233 × 200000) = 0.106 rad = 6.05°,

against 5.48° for the exact orbit. The leading recoil energy is

T₁ = (54.938/69.723) × (1116.0 × 0.2333/0.01233)²/200000 eV ≈ 1.76 keV,

against 1.44 keV. This excess is 22%, about twice that of the angle, because the recoil energy is nearly quadratic in the angle.

With the energy and screening length held fixed, the impact parameter changes the accuracy as follows:

b = 0.010 nm: leading term 39.1°, exact orbit 31.4°
b = 0.030 nm: leading term 3.72°, exact orbit 3.56°
b = 0.050 nm: leading term 0.543°, exact orbit 0.538°

The excess falls from 24% to 5% and then to 1%. At 0.010 nm the deflection is no longer small, and the orbit integral should be used.

**12. The model beside real implantation**

Mn has been implanted into GaN to study it as a magnetic semiconductor, and 200 keV is a rough typical energy for such work. The chosen passage is closer than most. For randomly placed atoms at a rough density of 89 per nm³, half of them Ga, the mean path between Ga passages with b below 0.020 nm is 1/(44.5 × π × 0.020²) ≈ 18 nm. An ion channelled along a crystal axis does not meet atoms at random, and this estimate then fails. For the chosen passage, the largest effect examined is thermal motion. A rough room-temperature displacement of 0.006 nm towards or away from the path changes the exact Yukawa angle from 9.8° to 19° or 5.3°. The formula still applies to each actual value of b where its conditions hold, but a crystal calculation must average over the displacements. Replacing the screening function and its length together matters less here: the universal ZBL function, with its own screening length of 0.01090 nm, gives 10.6°, which is 8% above the exact Yukawa value. The closeness of this to the leading Yukawa result of 10.8° is a partial cancellation of two errors, not evidence of higher accuracy. Nor does the agreement between the two potentials extend outward. At b = 0.030 nm the ZBL angle is 4.8° against 3.6° for the Yukawa orbit, and at 0.050 nm it is 1.4° against 0.54°. The single exponential with the Bohr length falls off much faster there. The 1% excess found at 0.050 nm is therefore the error of the approximation within the Yukawa model, not the error for a real Mn–Ga pair. For distant passages the choice of potential matters far more than the order of the expansion, and the sum in Section 10 is the better starting point. The ZBL function is itself an average description of many atom pairs.

The other effects examined change the angle less. An N neighbour 0.175 nm from the path, on the side away from the Ga atom, pushes the ion back towards the Ga atom, by about 0.003° in the laboratory. It is not the nearest N atom: with ideal tetrahedral bonds, at least one of the other three neighbours of the same Ga atom lies 0.085 to 0.125 nm from the path, depending on orientation. The four together deflect the ion by about 0.02° to 0.05° (ZBL), on balance away from the Ga atom, which is still small beside 5.5°. The Lindhard–Scharff estimate of electronic energy loss, with every atom counted as Ga, is roughly 0.2 keV over one mean atomic spacing (the density to the power −1/3, about 0.22 nm), or about 0.1% of the ion energy. This is an average over all impact parameters. A passage as close as the chosen one loses more, roughly 0.8 to 1 keV by Firsov's estimate, which is comparable with the recoil energy but still no more than about 0.5% of the ion energy. The diffraction angle ħ/(μvb) is about 0.007°, but this understates the quantum spread, because the wave packet must be narrow on the scale over which θ changes with b. A packet of width δb spreads by ħ/(2μv δb) through diffraction and by |dθ/db| δb through the range of impact parameters it covers. Adding these in quadrature and choosing the best δb gives a least spread √(ħ|dθ/db|/(μv)), about 0.4° here. This is well below the classical deflection of 9.8°, so a classical path is reasonable at this impact parameter. At larger b the classical angle falls almost exponentially while this spread falls only about as its square root, and the classical description eventually fails: the two become equal near b = 0.09 nm for the Yukawa potential and near 0.23 nm for the ZBL function. Most of these values are in the numerical output below.

Table of computed values

```
Mn laboratory energy: 200 keV
atomic numbers Mn, Ga, N: 25, 31, 7
masses Mn, Ga, N: 54.938, 69.723, 14.007 u
impact parameter b: 0.020 nm
e^2/(4 pi eps0): 1.43996 eV nm
Coulomb strength C: 1116.0 eV nm
Bohr screening length a: 0.01233 nm
centre-of-mass energy E: 111.86 keV
reduced energy eps: 1.2359 (no unit)
reduced impact parameter beta: 1.6220 (no unit)
K1(beta): 0.23332 (no unit)
K1(2 beta): 0.03004 (no unit)
V(b)/E: 0.0985 (no unit)
first-order CM angle: 0.18878 rad
first-order CM angle: 10.816 deg
second-order term: -1.127 deg
first plus second order: 9.690 deg
exact Yukawa CM angle: 9.796 deg
first-order excess over exact: 10.41 %
closest approach: 0.02093 nm
first-order laboratory angle: 6.049 deg
exact Yukawa laboratory angle: 5.480 deg
first-order Ga recoil energy: 1757 eV
exact Yukawa Ga recoil energy: 1438 eV
CM angles in deg: first order; two terms; exact Yukawa
b=0.010 nm: 39.1243; 30.3730; 31.4337
b=0.020 nm: 10.8162; 9.6895; 9.7961
b=0.030 nm: 3.7240; 3.5479; 3.5568
b=0.050 nm: 0.5434; 0.5383; 0.5383
ZBL screening length: 0.01090 nm
exact ZBL CM angle: 10.622 deg
ZBL change from exact Yukawa: 8.4 %
rough Ga thermal amplitude: 0.006 nm
exact Yukawa angle, b minus amplitude: 19.07 deg
exact Yukawa angle, b plus amplitude: 5.29 deg
rough Ga-N bond length: 0.195 nm
distance of path from N neighbour: 0.175 nm
N-neighbour laboratory angle (ZBL): 0.0032 deg
rough GaN atomic density: 89 nm^-3
ion speed: 8.382e+05 m/s
electronic loss per atom passed: 245 eV
electronic loss / ion energy: 0.123 %
diffraction angle hbar/(mu v b): 0.00706 deg
```
